# Why two-bond proton couplings can be negative or positive: verification in Python

```python
"""
Result under test: the sign of a nuclear spin-spin coupling J is not fixed by
the number of bonds.  The two-bond H-H coupling is negative in methane and
positive in formaldehyde, with E = h J I_A.I_B.

Symbols: V = delta function at a nucleus; T = traceless dipolar tensor;
N = (r x grad)/r^3; M = orbital Hessian for triplet (real) or imaginary fields;
alpha = fine-structure constant; gamma = proton moment / Bohr magneton.
Closed-shell B3LYP response is used.  Algebra is in atomic units.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, dft, scf

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
HARTREE_HZ = const.physical_constants["hartree-hertz relationship"][0]
GAMMA = const.physical_constants[
    "proton mag. mom. to Bohr magneton ratio"][0]
PREFACTOR = HARTREE_HZ * const.fine_structure**4 * GAMMA**2
CONTACT = PREFACTOR * (8 * np.pi / 3)**2
H_A, H_B = 1, 2


# ---------- spin-chain form of the vector model ----------
def chain_response(pairs, bond, hund):
    """Mixed second derivative for z fields on the two end spins."""
    count = 2 * pairs
    sz = np.diag([0.5, -0.5])
    raising = np.array([[0.0, 1.0], [0.0, 0.0]])

    def on_site(matrix, site):
        return np.kron(np.kron(np.eye(2**site), matrix),
                       np.eye(2**(count - site - 1)))

    z = [on_site(sz, k) for k in range(count)]
    up = [on_site(raising, k) for k in range(count)]
    hamiltonian = np.zeros((2**count, 2**count))
    for k in range(count - 1):
        strength = bond if k % 2 == 0 else -hund
        flip = up[k] @ up[k + 1].T
        hamiltonian += strength * (z[k] @ z[k + 1] + 0.5 * (flip + flip.T))
    energy, states = np.linalg.eigh(hamiltonian)
    left = states.T @ z[0] @ states[:, 0]
    right = states.T @ z[-1] @ states[:, 0]
    return 2 * np.sum(left[1:] * right[1:] / (energy[0] - energy[1:]))


# ---------- molecules and one-electron operators ----------
def ch2_positions(length, angle):
    half = np.deg2rad(angle) / 2
    return [("C", (0, 0, 0)),
            ("H", (0, length * np.sin(half), -length * np.cos(half))),
            ("H", (0, -length * np.sin(half), -length * np.cos(half)))]


def methane_atoms(length, angle):
    half = np.arccos(-1 / 3) / 2
    y, z = 1.09 * np.sin(half), 1.09 * np.cos(half)
    return ch2_positions(length, angle) + [("H", (y, 0, z)), ("H", (-y, 0, z))]


def primitives(name, element, momenta):
    found = set()
    for shell in gto.basis.load(name, element):
        if shell[0] in momenta:
            found.update((shell[0], row[0]) for row in shell[1:])
    return [[l, [exponent, 1.0]] for l, exponent in sorted(found)]


hydrogen_s = primitives("cc-pvtz", "H", (0,))
largest = max(shell[1][0] for shell in hydrogen_s)
BASIS = {"H": hydrogen_s + [[0, [6 * largest, 1.0]], [0, [36 * largest, 1.0]]]
         + primitives("cc-pvdz", "H", (1,)),
         "C": primitives("cc-pvdz", "C", (0, 1, 2)),
         "O": primitives("cc-pvdz", "O", (0, 1, 2))}


def molecule(atoms, basis):
    return gto.M(atom=atoms, basis=basis, verbose=0)


def at_nucleus(mol, atom):
    return mol.eval_gto("GTOval_sph", mol.atom_coord(atom).reshape(1, 3))[0]


def contact_matrix(mol, atom):
    values = at_nucleus(mol, atom)
    return np.outer(values, values)


def field_integrals(mol, atom):
    """Return the full second-gradient tensor of 1/r, T and N."""
    n = mol.nao_nr()
    with mol.with_rinv_origin(mol.atom_coord(atom)):
        double = mol.intor("int1e_ipiprinv").reshape(3, 3, n, n)
        mixed = mol.intor("int1e_iprinvip").reshape(3, 3, n, n)
    gradient = double + mixed
    gradient = gradient + gradient.transpose(0, 1, 3, 2)
    trace = gradient[0, 0] + gradient[1, 1] + gradient[2, 2]
    dipolar = gradient.copy()
    for u in range(3):
        dipolar[u, u] -= trace / 3
    orbital = np.array([mixed[1, 2] - mixed[2, 1],
                        mixed[2, 0] - mixed[0, 2],
                        mixed[0, 1] - mixed[1, 0]])
    return gradient, dipolar, orbital


# ---------- self-consistent field and linear response ----------
def run_ks(mol, extra=None, guess=None):
    mf = dft.RKS(mol)
    mf.xc = "b3lyp"
    mf.grids.level = 1
    mf.conv_tol = 1e-9
    if extra is not None:
        changed_core = mf.get_hcore() + extra
        mf.get_hcore = lambda *args: changed_core
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def orbital_spaces(mf):
    occupied = mf.mo_occ > 0
    gaps = (mf.mo_energy[~occupied, None] - mf.mo_energy[None, occupied])
    return mf.mo_coeff[:, occupied], mf.mo_coeff[:, ~occupied], gaps.ravel()


def to_pairs(matrices, occ, vir):
    return np.array([(vir.T @ matrix @ occ).ravel() for matrix in matrices])


def solve_response(apply_matrix, gaps, rhs, tolerance):
    """Solve M x = rhs by projection on a growing orthonormal space."""
    space = np.zeros((0, gaps.size))
    images = space.copy()
    residual = rhs
    for _ in range(45):
        trial = residual / gaps
        for _ in range(2):
            trial = trial - (trial @ space.T) @ space
        _, size, rows = np.linalg.svd(trial, full_matrices=False)
        trial = rows[size > 1e-2 * size[0]]
        space = np.vstack([space, trial])
        images = np.vstack([images, apply_matrix(trial)])
        weights = np.linalg.solve(space @ images.T, space @ rhs.T).T
        residual = rhs - weights @ images
        if np.linalg.norm(residual) < tolerance * np.linalg.norm(rhs):
            return weights @ space
    raise RuntimeError("response equations did not converge")


def triplet_solution(mf, matrices, tolerance):
    occ, vir, gaps = orbital_spaces(mf)
    response = mf.gen_response(singlet=False, hermi=1)

    def apply_matrix(x):
        shaped = x.reshape(-1, vir.shape[1], occ.shape[1])
        density = np.array([vir @ block @ occ.T for block in shaped])
        density = 2 * (density + density.transpose(0, 2, 1))
        potential = np.asarray(response(density)).reshape(density.shape)
        return x * gaps + to_pairs(potential, occ, vir)

    return solve_response(apply_matrix, gaps,
                          to_pairs(matrices, occ, vir), tolerance)


def orbital_response(mf, matrices_a, matrices_b, exchange_fraction):
    """Mixed energy derivative for each Cartesian component."""
    occ, vir, gaps = orbital_spaces(mf)

    def apply_matrix(x):
        shaped = x.reshape(-1, vir.shape[1], occ.shape[1])
        density = np.array([vir @ block @ occ.T for block in shaped])
        density = density - density.transpose(0, 2, 1)
        exchange = np.asarray(mf.get_k(mf.mol, density, hermi=0))
        exchange = exchange.reshape(density.shape)
        return x * gaps - exchange_fraction * to_pairs(exchange, occ, vir)

    solution = solve_response(apply_matrix, gaps,
                              to_pairs(matrices_a, occ, vir), 1e-5)
    return -4 * np.sum(to_pairs(matrices_b, occ, vir) * solution, axis=1)


def contact_response(mf):
    """H-H derivative, its occupied-orbital parts, and H-C derivative."""
    mol = mf.mol
    occ, vir, _ = orbital_spaces(mf)
    x = triplet_solution(mf, [contact_matrix(mol, H_A)], 1e-5)[0]
    vectors = to_pairs([contact_matrix(mol, H_B), contact_matrix(mol, 0)],
                       occ, vir)
    parts = -(vectors[0] * x).reshape(vir.shape[1], occ.shape[1]).sum(axis=0)
    return parts.sum(), parts, -vectors[1] @ x


def quadrature_grid(mol):
    grid = dft.gen_grid.Grids(mol)
    grid.level = 3
    grid.build()
    return grid.coords, grid.weights


def diamagnetic_integral(mol, density_matrix):
    points, weights = quadrature_grid(mol)
    ao = mol.eval_gto("GTOval_sph", points)
    density = np.sum((ao @ density_matrix) * ao, axis=1)
    a = points - mol.atom_coord(H_A)
    b = points - mol.atom_coord(H_B)
    ra, rb = np.linalg.norm(a, axis=1), np.linalg.norm(b, axis=1)
    return np.sum(weights * density * np.sum(a * b, axis=1) / (ra * rb)**3)


def all_terms(mf):
    mol = mf.mol
    occ, vir, _ = orbital_spaces(mf)
    mixed, parts, carbon = contact_response(mf)
    _, dip_a, orb_a = field_integrals(mol, H_A)
    _, dip_b, orb_b = field_integrals(mol, H_B)
    index = [(0, 0), (1, 1), (2, 2), (0, 1), (0, 2), (1, 2)]
    multiplicity = np.array([1, 1, 1, 2, 2, 2])
    x = triplet_solution(mf, [dip_a[k] for k in index], 1e-3)
    right = to_pairs([dip_b[k] for k in index], occ, vir)
    spin_dipole = -np.sum(multiplicity * np.sum(right * x, axis=1)) / 3
    fraction = mf._numint.hybrid_coeff(mf.xc)
    para = orbital_response(mf, orb_a, orb_b, fraction).sum() / 3
    dia = 2 * diamagnetic_integral(mol, mf.make_rdm1()) / 3
    terms = np.array([CONTACT * mixed, PREFACTOR * spin_dipole,
                      PREFACTOR * para, PREFACTOR * dia])
    return terms, CONTACT * parts, carbon


# ---------- test the vector-model law by diagonalization ----------
BOND, HUND = 8.0, 0.08
chain_rows = []
for pairs, exchange in [(1, HUND), (2, HUND), (3, HUND), (2, -HUND)]:
    direct = chain_response(pairs, BOND, exchange)
    formula = (1 / (2 * BOND))**pairs * (-exchange)**(pairs - 1)
    assert abs(direct / formula - 1) < 0.04  # omitted higher orders in K/b
    chain_rows.append((pairs, exchange, direct, formula))

# ---------- test operators and orbital response in a small basis ----------
TETRAHEDRAL = np.rad2deg(np.arccos(-1 / 3))
CH_FORM, ANGLE_FORM, CO_FORM = 1.11, 116.0, 1.21
small = molecule(methane_atoms(1.09, TETRAHEDRAL), "6-31g")
hf = scf.RHF(small)
hf.conv_tol = 1e-11
hf.kernel()
assert hf.converged
gradient_a, dipolar_a, orbital_a = field_integrals(small, H_A)
_, _, orbital_b = field_integrals(small, H_B)
poisson = -np.einsum("uupq->pq", gradient_a) / (4 * np.pi)
assert np.allclose(poisson, contact_matrix(small, H_A), atol=1e-6)

points, weights = quadrature_grid(small)
ao = small.eval_gto("GTOval_sph_deriv2", points)
occ = hf.mo_coeff[:, hf.mo_occ > 0]
phi, slope = ao[0] @ occ, ao[1:4] @ occ
a = points - small.atom_coord(H_A)
b = points - small.atom_coord(H_B)
ra, rb = np.linalg.norm(a, axis=1), np.linalg.norm(b, axis=1)
for u in range(3):
    v, w = (u + 1) % 3, (u + 2) % 3
    turn = a[:, v, None] * slope[w] - a[:, w, None] * slope[v]
    numeric = phi.T @ ((weights / ra**3)[:, None] * turn)
    analytic = occ.T @ orbital_a[u] @ occ
    # The common operator sign cancels from a coupling of two nuclei.
    assert np.allclose(np.abs(numeric), np.abs(analytic), atol=5e-3)
    for v in range(3):
        tensor = (3 * a[:, u] * a[:, v] - (u == v) * ra**2) / ra**5
        numeric = phi.T @ ((weights * tensor)[:, None] * phi)
        analytic = occ.T @ dipolar_a[u, v] @ occ
        assert np.allclose(numeric, analytic, atol=5e-3)

# Integration by parts gives another road to the diamagnetic integral.
dm = hf.make_rdm1()
laplacian_ao = ao[4] + ao[7] + ao[9]
laplacian = 2 * np.sum((ao[0] @ dm) * laplacian_ao, axis=1)
for k in range(1, 4):
    laplacian += 2 * np.sum((ao[k] @ dm) * ao[k], axis=1)
separation = np.linalg.norm(small.atom_coord(H_A) - small.atom_coord(H_B))
nuclear_density = sum(at_nucleus(small, k) @ dm @ at_nucleus(small, k)
                      for k in (H_A, H_B))
by_parts = (0.5 * np.sum(weights * laplacian / (ra * rb))
            + 2 * np.pi * nuclear_density / separation)
assert abs(by_parts - diamagnetic_integral(small, dm)) < 5e-3

# A complex finite field tests the imaginary linear-response equations.
linear = orbital_response(hf, orbital_a, orbital_b, 1.0)
eri = small.intor("int2e")
core, overlap = hf.get_hcore(), hf.get_ovlp()
step = 1e-3
finite = []
for u in range(3):
    density = dm.astype(complex)
    for _ in range(100):
        coulomb = np.einsum("pqrs,sr->pq", eri, density)
        exchange = np.einsum("prsq,rs->pq", eri, density)
        fock = core - 1j * step * orbital_a[u] + coulomb - exchange / 2
        _, coeff = eigh(fock, overlap)
        filled = coeff[:, :5]
        updated = 2 * filled @ filled.conj().T
        change = np.max(np.abs(updated - density))
        density = updated
        if change < 1e-10:
            break
    assert change < 1e-8
    finite.append(np.trace(density @ (-1j * orbital_b[u])).real / step)
assert np.allclose(finite, linear, atol=2e-4, rtol=2e-3)

# ---------- finite contact field against triplet response ----------
form_atoms = ch2_positions(CH_FORM, ANGLE_FORM) + [("O", (0, 0, CO_FORM))]
small_form = molecule(form_atoms, "6-31g")
small_ks = run_ks(small_form)
linear_contact = contact_response(small_ks)[0]
unrestricted = dft.UKS(small_form)
unrestricted.xc = "b3lyp"
unrestricted.grids.level = 1
unrestricted.conv_tol = 1e-10
unrestricted.conv_tol_grad = 1e-6
contact_step = 0.02
field = 0.5 * contact_step * contact_matrix(small_form, H_A)
spin_field = np.array([field, -field])
plain_fock = unrestricted.get_fock


def fock_with_field(h1e, *args, **kwargs):
    return plain_fock(h1e + spin_field, *args, **kwargs)


unrestricted.get_fock = fock_with_field
half_density = small_ks.make_rdm1() / 2
unrestricted.kernel(dm0=np.array([half_density, half_density]))
assert unrestricted.converged
spin_density = unrestricted.make_rdm1()
spin_density = spin_density[0] - spin_density[1]
finite_contact = 0.5 * np.sum(spin_density * contact_matrix(small_form, H_B))
finite_contact /= contact_step
assert abs(finite_contact / linear_contact - 1) < 0.02  # finite field and grid

# ---------- main calculations ----------
methane = run_ks(molecule(methane_atoms(1.09, TETRAHEDRAL), BASIS))
methane_terms, _, methane_carbon = all_terms(methane)
formaldehyde = run_ks(molecule(form_atoms, BASIS))
form_terms, form_parts, form_carbon = all_terms(formaldehyde)
assert methane_terms.sum() < 0 < form_terms.sum()
assert -20 < methane_terms.sum() < -6
assert 25 < form_terms.sum() < 60
assert methane_carbon > 0 and form_carbon > 0

# Same CH2 bond length and angle as formaldehyde, but still methane.
control = run_ks(molecule(methane_atoms(CH_FORM, ANGLE_FORM), BASIS))
control_contact = CONTACT * contact_response(control)[0]
assert (abs(control_contact - methane_terms[0])
        < 0.5 * abs(form_terms[0] - methane_terms[0]))

homo = formaldehyde.mo_coeff[:, formaldehyde.mo_occ > 0][:, -1]
amplitudes = [at_nucleus(formaldehyde.mol, k) @ homo for k in (H_A, H_B)]
assert amplitudes[0] * amplitudes[1] < 0

# Lower one oxygen 2p level at a time and solve the molecule again.
minimal = molecule(form_atoms, "sto-3g")
cross = gto.intor_cross("int1e_ovlp", formaldehyde.mol, minimal)
SHIFT_EV = -10.0
shifted_contacts, oxygen_weights = [], []
for label in ("O 2py", "O 2px"):
    column = cross[:, minimal.search_ao_label(label)[0]]
    oxygen_weights.append((column @ homo)**2)
    extra = SHIFT_EV / HARTREE_EV * np.outer(column, column)
    shifted = run_ks(formaldehyde.mol, extra, formaldehyde.make_rdm1())
    shifted_contacts.append(CONTACT * contact_response(shifted)[0])
assert oxygen_weights[0] > 0.3 and oxygen_weights[1] < 1e-4
assert shifted_contacts[0] < form_terms[0] - 3

# ---------- printed results ----------
print(f"Vector model: bond exchange b = {BOND:.2f} eV")
for pairs, exchange, direct, formula in chain_rows:
    print(f"bonds {pairs}, K = {exchange:+.2f} eV: response exact "
          f"{direct:+.4e}, leading formula {formula:+.4e} eV^-1")
print(f"Methane: C-H 1.09 angstrom, H-C-H {TETRAHEDRAL:.2f} degrees")
print(f"Formaldehyde: C-H {CH_FORM:.2f}, C-O {CO_FORM:.2f} angstrom, "
      f"H-C-H {ANGLE_FORM:.1f} degrees")
print(f"Basis functions: methane {methane.mol.nao_nr()}, "
      f"formaldehyde {formaldehyde.mol.nao_nr()}")
print(f"Contact prefactor: {CONTACT:.2f} Hz per atomic unit of response")
print(f"Other-term prefactor: {PREFACTOR:.3f} Hz per atomic unit")
for name, terms, carbon in [("Methane", methane_terms, methane_carbon),
                            ("Formaldehyde", form_terms, form_carbon)]:
    for term_name, value in zip(("Fermi contact", "spin-dipole",
                                 "paramagnetic orbital",
                                 "diamagnetic orbital"), terms):
        print(f"{name} J(HH), {term_name}: {value:+.2f} Hz")
    energy_ev = terms.sum() / HARTREE_HZ * HARTREE_EV
    print(f"{name} J(HH), total: {terms.sum():+.2f} Hz = {energy_ev:+.3e} eV")
    print(f"{name} one-bond C-H contact response: {carbon:+.5f} atomic units")
print(f"Methane with formaldehyde CH2 geometry, contact J(HH): "
      f"{control_contact:+.2f} Hz")
homo_energy = formaldehyde.mo_energy[formaldehyde.mo_occ > 0][-1] * HARTREE_EV
print(f"Formaldehyde HOMO energy: {homo_energy:.2f} eV")
print(f"HOMO amplitudes at the two protons: {amplitudes[0]:+.4f}, "
      f"{amplitudes[1]:+.4f} atomic units")
print(f"HOMO squared overlap with in-plane O 2p: {oxygen_weights[0]:.3f}")
print(f"HOMO share of contact J(HH): {form_parts[-1]:+.2f} Hz")
print(f"Net sum of other occupied orbitals (large shares of both signs cancel): {form_parts[:-1].sum():+.2f} Hz")
print(f"Oxygen 2p level shift: {SHIFT_EV:+.1f} eV")
print(f"Contact J(HH), in-plane O 2p shifted: {shifted_contacts[0]:+.2f} Hz")
print(f"Contact J(HH), out-of-plane O 2p shifted: {shifted_contacts[1]:+.2f} Hz")
print(f"Small-basis contact response, finite field: {finite_contact:+.6f} "
      "atomic units")
print(f"Small-basis contact response, linear equations: {linear_contact:+.6f} "
      "atomic units")
print("verified")
```

It prints:

```
Vector model: bond exchange b = 8.00 eV
bonds 1, K = +0.08 eV: response exact +6.2500e-02, leading formula +6.2500e-02 eV^-1
bonds 2, K = +0.08 eV: response exact -3.1123e-04, leading formula -3.1250e-04 eV^-1
bonds 3, K = +0.08 eV: response exact +1.5499e-06, leading formula +1.5625e-06 eV^-1
bonds 2, K = -0.08 eV: response exact +3.1377e-04, leading formula +3.1250e-04 eV^-1
Methane: C-H 1.09 angstrom, H-C-H 109.47 degrees
Formaldehyde: C-H 1.11, C-O 1.21 angstrom, H-C-H 116.0 degrees
Basis functions: methane 66, formaldehyde 72
Contact prefactor: 3029.57 Hz per atomic unit of response
Other-term prefactor: 43.166 Hz per atomic unit
Methane J(HH), Fermi contact: -13.21 Hz
Methane J(HH), spin-dipole: +0.29 Hz
Methane J(HH), paramagnetic orbital: +3.36 Hz
Methane J(HH), diamagnetic orbital: -3.42 Hz
Methane J(HH), total: -12.98 Hz = -5.367e-14 eV
Methane one-bond C-H contact response: +0.16412 atomic units
Formaldehyde J(HH), Fermi contact: +44.40 Hz
Formaldehyde J(HH), spin-dipole: +0.32 Hz
Formaldehyde J(HH), paramagnetic orbital: +3.15 Hz
Formaldehyde J(HH), diamagnetic orbital: -3.31 Hz
Formaldehyde J(HH), total: +44.56 Hz = +1.843e-13 eV
Formaldehyde one-bond C-H contact response: +0.22888 atomic units
Methane with formaldehyde CH2 geometry, contact J(HH): -7.89 Hz
Formaldehyde HOMO energy: -7.34 eV
HOMO amplitudes at the two protons: -0.2477, +0.2477 atomic units
HOMO squared overlap with in-plane O 2p: 0.668
HOMO share of contact J(HH): +38.29 Hz
Net sum of other occupied orbitals (large shares of both signs cancel): +6.11 Hz
Oxygen 2p level shift: -10.0 eV
Contact J(HH), in-plane O 2p shifted: +33.59 Hz
Contact J(HH), out-of-plane O 2p shifted: +61.84 Hz
Small-basis contact response, finite field: +0.011940 atomic units
Small-basis contact response, linear equations: +0.011940 atomic units
verified
```
